# Average electrostatic potential of superposed neutral spherical atoms at interfaces: a numerical check

```python
"""Average electrostatic potential of superposed neutral spherical atoms.

Result under test (Hartree atomic units, potential zero in vacuum):
    mean potential = 2 pi / (3 Omega) * sum of Q over the atoms of a cell,
    Q = integral of r^2 n(r) over space, n = electron density of an atom,
    Omega = cell volume; the surface or interface orientation is absent.
Independent road: atomic potentials from Coulomb integrals are summed over
explicitly enumerated atoms of slabs and junctions, then averaged.
For nonspherical neutral units with electron second-moment tensor M and
surface normal n the mean is 2 pi / Omega * n.M.n, which depends on n unless
M is isotropic.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.interpolate import CubicSpline
from pyscf import gto
from pyscf.scf import atom_hf

EV = physical_constants["Hartree energy in eV"][0]
R_MAX = 40.0                      # atomic potentials vanish beyond this radius
RADII = R_MAX * np.linspace(0.0, 1.0, 401) ** 3


def solve_atom(symbol, electrons_per_l, basis="def2-qzvp"):
    """Restricted HF atom, fractional open shells: molecule object, density, Q."""
    charge = sum(electrons_per_l)
    mol = gto.M(atom=[[symbol, (0.0, 0.0, 0.0)]], basis=basis,
                spin=charge % 2, verbose=0)
    result = atom_hf.get_atm_nrhf(mol, {charge: electrons_per_l})
    energy, _, coeff, occ = next(iter(result.values()))
    dm = (coeff * occ) @ coeff.T
    assert abs(np.sum(dm * mol.intor("int1e_ovlp")) - charge) < 1e-8
    kinetic = np.sum(dm * mol.intor("int1e_kin"))
    assert abs(energy / kinetic + 1.0) < 1e-3      # virial theorem
    tensor = np.einsum("xij,ji->x", mol.intor("int1e_rr"), dm).reshape(3, 3)
    q = np.trace(tensor)
    assert np.allclose(tensor, np.eye(3) * q / 3, atol=1e-6)   # spherical
    return mol, dm, q


def radial_potential(mol, dm):
    """r times the atomic potential, from nuclear and Coulomb integrals."""
    charge = mol.atom_charge(0)
    values = []
    for r in RADII:
        with mol.with_rinv_origin((0.0, 0.0, r)):
            values.append(charge - r * np.sum(dm * mol.intor("int1e_rinv")))
    return np.array(values)


def lateral_profile(r_phi):
    """Integral of the atomic potential over a plane at distance |z|."""
    primitive = CubicSpline(RADII, r_phi).antiderivative()
    total = primitive(R_MAX)
    return lambda z: 2 * np.pi * (total - primitive(np.minimum(np.abs(z), R_MAX)))


INTEGERS = np.array(np.meshgrid(*[np.arange(-15, 16)] * 3)).reshape(3, -1).T


def cut_crystal(cell, sites, in_plane, z_low, z_high):
    """Atoms in one lateral repeat unit of a slab, area, period and normal."""
    u, v = np.array(in_plane) @ cell
    cross = np.cross(u, v)
    area = np.linalg.norm(cross)
    normal = cross / area
    points = INTEGERS @ cell
    heights = points @ normal
    period = heights[heights > 1e-6].min()
    to_local = np.linalg.inv(np.array([u, v, normal]))
    atoms = []
    for species, fraction in sites:
        local = (points + np.array(fraction) @ cell) @ to_local
        inside = np.all((local[:, :2] > -1e-7) & (local[:, :2] < 1 - 1e-7), axis=1)
        inside &= (local[:, 2] >= z_low) & (local[:, 2] < z_high)
        atoms += [(species, z) for z in local[inside, 2]]
    return atoms, area, period, normal


def window_potential(parts, profiles, center, period, count=4000):
    """Planar-averaged potential on the midpoints of one period."""
    z = center + period * ((np.arange(count) + 0.5) / count - 0.5)
    potential = np.zeros(count)
    for atoms, area, _, _ in parts:
        for species, height in atoms:
            potential += profiles[species](z - height) / area
    return potential


# ---- atoms ---------------------------------------------------------------
configs = {"Ti": [8, 12, 2, 0], "O": [4, 4, 0, 0], "N": [4, 3, 0, 0]}
Q, profiles = {}, {}
print("Atoms: spherical restricted HF, def2-QZVP")
for name, config in configs.items():
    mol, dm, Q[name] = solve_atom(name, config)
    r_phi = radial_potential(mol, dm)
    assert r_phi.min() > -1e-8                     # potential never negative
    volume_integral = 4 * np.pi * CubicSpline(RADII, RADII * r_phi).integrate(0, R_MAX)
    predicted = 2 * np.pi / 3 * Q[name]
    assert abs(volume_integral / predicted - 1) < 2e-5
    direction = np.array([1.0, 2.0, 2.0]) / 3
    ao = mol.eval_gto("GTOval_sph", RADII[:, None] * direction)
    density = np.einsum("pi,ij,pj->p", ao, dm, ao)
    for i in (60, 100, 150, 200):                  # outer-shell formula
        s = RADII[i:]
        shell = 4 * np.pi * s**2 * density[i:] * (1 / s[0] - 1 / s)
        outer = CubicSpline(s, shell).integrate(s[0], R_MAX)
        assert abs(outer / (r_phi[i] / s[0]) - 1) < 1e-4
    profiles[name] = lateral_profile(r_phi)
    print(f"{name}: Q = {Q[name]:.4f} bohr^2")
    print(f"  integral of potential: direct {volume_integral:.4f}, "
          f"formula {predicted:.4f} hartree bohr^3")

# ---- crystals (rough lattice lengths in bohr) ----------------------------
a_tin, a_rut, c_rut, u_rut = 8.0, 8.7, 5.6, 0.30
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
tin_sites = [("Ti", f) for f in fcc] + [("N", f + [.5, 0, 0]) for f in fcc]


def rutile_sites(u):
    return [("Ti", (0, 0, 0)), ("Ti", (.5, .5, .5)),
            ("O", (u, u, 0)), ("O", (-u, -u, 0)),
            ("O", (.5 + u, .5 - u, .5)), ("O", (.5 - u, .5 + u, .5))]


def mean_formula(cell, sites, moments):
    return 2 * np.pi / (3 * abs(np.linalg.det(cell))) * sum(moments[s] for s, _ in sites)


planes = {"001": [[1, 0, 0], [0, 1, 0]], "110": [[1, -1, 0], [0, 0, 1]],
          "111": [[1, -1, 0], [0, 1, -1]], "101": [[0, 1, 0], [1, 0, -1]]}
crystals = {"TiN": (np.eye(3) * a_tin, tin_sites, ("001", "110", "111")),
            "TiO2": (np.diag([a_rut, a_rut, c_rut]), rutile_sites(u_rut),
                     ("001", "110", "101"))}
print(f"TiN: a = {a_tin:.1f} bohr (rough)")
print(f"TiO2 rutile: a = {a_rut:.1f}, c = {c_rut:.1f} bohr, u = {u_rut:.2f} (rough)")
mean, TOL = {}, 2e-5      # tolerance covers spline and midpoint errors
for name, (cell, sites, orientations) in crystals.items():
    mean[name] = mean_formula(cell, sites, Q)
    print(f"{name}: cell volume {np.linalg.det(cell):.2f} bohr^3, "
          f"sum of Q {sum(Q[s] for s, _ in sites):.3f} bohr^2")
    print(f"  formula mean {mean[name]:.5f} hartree = {mean[name] * EV:.3f} eV")
    for label in orientations:
        slab = cut_crystal(cell, sites, planes[label], -35.0, 35.0)
        phi = window_potential([slab], profiles, 0.0, slab[2])
        assert abs(phi.mean() - mean[name]) < TOL
        print(f"  slab ({label}): period {slab[2]:.3f} bohr, mean {phi.mean():.5f}, "
              f"ripple {np.ptp(phi):.3f} hartree")

# ---- junctions: other orientations, gaps and terminations ----------------
step = mean["TiO2"] - mean["TiN"]
print(f"Step TiO2 minus TiN, formula: {step:.5f} hartree = {step * EV:.3f} eV")
for left, right, gap, cut in (("001", "001", 3.0, 0.0), ("110", "110", 4.0, -1.0),
                              ("111", "101", 6.0, -2.5)):
    metal = cut_crystal(*crystals["TiN"][:2], planes[left], -70.0, cut)
    oxide = cut_crystal(*crystals["TiO2"][:2], planes[right], cut + gap, 74.0)
    parts = [metal, oxide]
    phi_left = window_potential(parts, profiles, -35.0, metal[2]).mean()
    phi_right = window_potential(parts, profiles, 38.0, oxide[2]).mean()
    assert abs(phi_right - phi_left - step) < 2 * TOL
    print(f"  TiN({left})/TiO2({right}), cut gap {gap:.1f} bohr: "
          f"step {phi_right - phi_left:.5f} hartree")

# ---- positions inside the cell do not matter, the volume does ------------
rutile_cell = crystals["TiO2"][0]
moved = cut_crystal(rutile_cell, rutile_sites(0.25), planes["110"], -35.0, 35.0)
phi_moved = window_potential([moved], profiles, 0.0, moved[2]).mean()
assert abs(phi_moved - mean["TiO2"]) < TOL
print(f"TiO2 (110) with u = 0.25: mean {phi_moved:.5f} hartree")
long_cell = np.diag([a_tin, a_tin, 1.01 * a_tin])
long_slab = cut_crystal(long_cell, tin_sites, planes["001"], -35.0, 35.0)
phi_long = window_potential([long_slab], profiles, 0.0, long_slab[2]).mean()
assert abs(phi_long - mean_formula(long_cell, tin_sites, Q)) < TOL
shift = phi_long - mean["TiN"]
assert shift < -100 * TOL
print(f"TiN stretched 1% along z: mean {phi_long:.5f} hartree, "
      f"shift {shift * EV:.3f} eV")

# ---- nonspherical units: charge +1 at centre, -1/2 at +b and -b along z ---
b, a_rod = 1.0, 8.0
print(f"Rod quadrupoles: b = {b:.1f} bohr, cubic cell {a_rod:.1f} bohr")
rod_means = {}
for label, in_plane in (("001", planes["001"]), ("101", planes["101"]),
                        ("100", [[0, 1, 0], [0, 0, 1]]),
                        ("010", [[0, 0, 1], [1, 0, 0]])):
    slab = cut_crystal(np.eye(3) * a_rod, [("rod", (0, 0, 0))], in_plane, -35.0, 35.0)
    h = b * slab[3][2]
    rod = {"rod": lambda z: -2 * np.pi * (abs(z) - abs(z - h) / 2 - abs(z + h) / 2)}
    rod_means[label] = window_potential([slab], rod, 0.0, slab[2]).mean()
    tensor_rule = 2 * np.pi / a_rod**3 * (slab[3] @ np.diag([0, 0, b**2]) @ slab[3])
    assert abs(rod_means[label] - tensor_rule) < 1e-6
    print(f"  ({label}): mean {rod_means[label]:.6f} hartree")
three_axis = np.mean([rod_means[k] for k in ("100", "010", "001")])
spherical_rule = 2 * np.pi * b**2 / (3 * a_rod**3)
assert abs(three_axis - spherical_rule) < 1e-6
assert rod_means["001"] - rod_means["100"] > 1e-3
print(f"  spherical rule for the same Q: {spherical_rule:.6f} hartree")

# ---- dependence of the reference level on the atomic input ---------------
# The fractionally occupied 3d shell is too diffuse, and its Q is not converged
# in these basis sets. The rise of Q from 3d2 4s2 to 3d3 4s1 belongs to these
# model densities: in high-spin atoms with whole electrons Q falls instead.
q_small = solve_atom("Ti", configs["Ti"], "def2-tzvp")[2]
print(f"Ti, def2-TZVP: Q = {q_small:.4f} bohr^2")
q_other = solve_atom("Ti", [7, 12, 3, 0])[2]
other = {**Q, "Ti": q_other}
other_mean = {k: mean_formula(c[0], c[1], other) for k, c in crystals.items()}
other_step = other_mean["TiO2"] - other_mean["TiN"]
print(f"Ti 3d3 4s1: Q = {q_other:.4f} bohr^2")
print(f"  means: TiN {other_mean['TiN']:.5f}, TiO2 {other_mean['TiO2']:.5f} hartree")
print(f"  step {other_step:.5f} hartree = {other_step * EV:.3f} eV")
print("all tests passed")
```

Running it gives:

```
Atoms: spherical restricted HF, def2-QZVP
Ti: Q = 52.6605 bohr^2
  integral of potential: direct 110.2919, formula 110.2919 hartree bohr^3
O: Q = 12.2071 bohr^2
  integral of potential: direct 25.5666, formula 25.5666 hartree bohr^3
N: Q = 14.2666 bohr^2
  integral of potential: direct 29.8799, formula 29.8799 hartree bohr^3
TiN: a = 8.0 bohr (rough)
TiO2 rutile: a = 8.7, c = 5.6 bohr, u = 0.30 (rough)
TiN: cell volume 512.00 bohr^3, sum of Q 267.708 bohr^2
  formula mean 1.09509 hartree = 29.799 eV
  slab (001): period 8.000 bohr, mean 1.09509, ripple 2.502 hartree
  slab (110): period 5.657 bohr, mean 1.09509, ripple 1.566 hartree
  slab (111): period 4.619 bohr, mean 1.09509, ripple 1.857 hartree
TiO2: cell volume 423.86 bohr^3, sum of Q 154.150 bohr^2
  formula mean 0.76168 hartree = 20.726 eV
  slab (001): period 5.600 bohr, mean 0.76168, ripple 1.241 hartree
  slab (110): period 6.152 bohr, mean 0.76168, ripple 2.375 hartree
  slab (101): period 4.709 bohr, mean 0.76168, ripple 1.232 hartree
Step TiO2 minus TiN, formula: -0.33341 hartree = -9.073 eV
  TiN(001)/TiO2(001), cut gap 3.0 bohr: step -0.33341 hartree
  TiN(110)/TiO2(110), cut gap 4.0 bohr: step -0.33341 hartree
  TiN(111)/TiO2(101), cut gap 6.0 bohr: step -0.33341 hartree
TiO2 (110) with u = 0.25: mean 0.76168 hartree
TiN stretched 1% along z: mean 1.08425 hartree, shift -0.295 eV
Rod quadrupoles: b = 1.0 bohr, cubic cell 8.0 bohr
  (001): mean 0.012272 hartree
  (101): mean 0.006136 hartree
  (100): mean 0.000000 hartree
  (010): mean 0.000000 hartree
  spherical rule for the same Q: 0.004091 hartree
Ti, def2-TZVP: Q = 52.1538 bohr^2
Ti 3d3 4s1: Q = 55.3168 bohr^2
  means: TiN 1.13856, TiO2 0.78793 hartree
  step -0.35062 hartree = -9.541 eV
all tests passed
```
